# Reading permittivity, shape and surroundings from dipole fluctuations

A flat grain of a polar dielectric sits in a model gate stack. Its total dipole moment $\mathbf M$ fluctuates, and at given volume and temperature the size of the fluctuations depends on three things: the permittivity $\varepsilon$ of the grain, its shape, and the permittivity $\varepsilon'$ of whatever surrounds it. This page infers all three from three simulated variances.

**Conventions and premises.** SI units are used, and permittivities are relative.

- The grain is an oblate spheroid of volume $V$ with short axis $z$. Its depolarisation factors obey $n_x=n_y$ and $n_x+n_y+n_z=1$.
- The molecules are classical, rigid and nonpolarisable.
- The grain responds as an isotropic linear continuum with the same $\varepsilon$ in every run.
- The surroundings are a linear, isotropic continuum.

## The data

The readings below were made up for this exercise and rounded as data are. Each is a variance $S_i=\langle M_i^2\rangle-\langle M_i\rangle^2$ at $T=$ 300 K for $V=$ 200 nm³. The errors are standard errors, taken as independent; $V$ and $T$ are taken as free of error.

| Run | Surroundings | Component | Variance (D²) | Error (D²) |
|---|---|---|---|---|
| 1 | vacuum | in-plane, $S_x$ | 2480 | 12 |
| 1 | vacuum | normal, $S_z$ | 680 | 4 |
| 2 | unknown $\varepsilon'$ | normal, $S_z'$ | 992 | 5 |

**Task:** find $\varepsilon$, $n_z$ and $\varepsilon'$, with their errors.

## Step 1: from fluctuations to response

Apply a uniform field $E_\infty$ far away, along a principal axis $i$. Let $E_c$ be the field it would produce inside the cavity if the molecules were removed. The applied field then adds $-M_iE_c$ to the energy $U$ of a configuration, where $U$ already contains the reaction of the surroundings to the dipoles. With the Boltzmann weight $e^{-(U-M_iE_c)/kT}$, differentiating the mean moment gives

$$\left.\frac{\partial\langle M_i\rangle}{\partial E_c}\right|_{0}=\frac{S_i}{kT}.$$

Define the dimensionless variance $y_i=S_i/(\varepsilon_0VkT)$. The polarisation induced by a weak field is then $P=\varepsilon_0\,y_i\,E_c$.

## Step 2: the boundary condition

The permittivity is defined by the field $E$ inside the grain, $P=\varepsilon_0(\varepsilon-1)E$, so we need $E$ in terms of $E_c$.

Treat all space as a medium $\varepsilon'$ in which the grain carries the excess polarisation $P+\varepsilon_0(1-\varepsilon')E$. In that medium the depolarising field is reduced by the factor $\varepsilon'$:

$$E=E_\infty-\frac{n}{\varepsilon_0\varepsilon'}\left[P+\varepsilon_0(1-\varepsilon')E\right].$$

Solving for $E$, and setting $P=0$ to identify $E_c$, gives

$$E=E_c-\frac{qP}{\varepsilon_0},\qquad E_c=\frac{\varepsilon'E_\infty}{\varepsilon'+n(1-\varepsilon')},\qquad q=\frac{n}{\varepsilon'+n(1-\varepsilon')}.$$

Insert $E=P/[\varepsilon_0(\varepsilon-1)]$ and $E_c=P/(\varepsilon_0y)$:

$$\boxed{\frac1y=\frac1{\varepsilon-1}+q}$$

The reciprocal variance is a material term plus a boundary term. Some cases to keep at hand:

- **Needle along its axis** ($n=0$): $q=0$, so $y=\varepsilon-1$ for any finite $\varepsilon'$.
- **Ideal slab along its normal** ($n=1$): $q=1$, so $y=(\varepsilon-1)/\varepsilon$ for any finite $\varepsilon'$.
- **Conducting surroundings** ($\varepsilon'\to\infty$, $n<1$): $q\to0$, so $y=\varepsilon-1$.
- **Sphere** ($n=1/3$): averaging over the three axes gives

$$\frac{\langle M^2\rangle-\langle\mathbf M\rangle^2}{3\varepsilon_0VkT}=\frac{(\varepsilon-1)(2\varepsilon'+1)}{2\varepsilon'+\varepsilon}.$$

For the sphere, the right-hand side becomes $3(\varepsilon-1)/(\varepsilon+2)$ in vacuum and the Kirkwood form $(\varepsilon-1)(2\varepsilon+1)/(3\varepsilon)$ when $\varepsilon'=\varepsilon$.

## Step 3: invert the readings

The scale is $\varepsilon_0VkT=$ 659.2 D². Write $a=1/y_x$ and $b=1/y_z$ for run 1, and $c=1/y_z'$ for run 2:

$$a=0.2658,\qquad b=0.9694,\qquad c=0.6645.$$

In vacuum $q=n$. With $u=1/(\varepsilon-1)$, run 1 therefore gives

$$a=u+\frac{1-n_z}{2},\qquad b=u+n_z.$$

The sum $2a+b$ removes the shape, and the difference $b-a$ removes the material:

$$u=\frac{2a+b-1}{3},\qquad n_z=\frac{1+2(b-a)}{3}.$$

Run 2 gives $q=c-u$ for the normal axis. Solving the definition of $q$ for $\varepsilon'$ yields

$$\varepsilon'=\frac{n_z}{1-n_z}\,\frac{1-q}{q}.$$

The numbers are $u=$ 0.1670 and $q=$ 0.4975, hence

$$\varepsilon=1+\frac1u=6.99,\qquad n_z=0.802,\qquad \varepsilon'=4.10.$$

**Can we call the grain an ideal slab?** An ideal slab with $\varepsilon>1$ requires $b=1+u>1$. The measured $b$ lies 5.4 standard errors below 1, so the finite shape has to stay in the fit.

## Step 4: carry the errors through

To first order, a reciprocal has the same relative error as its reading: $\sigma_a=a\,\sigma_{S_x}/S_x$, and likewise for $b$ and $c$. The linear formulas for $u$ and $n_z$ then give

$$\sigma_\varepsilon=\frac{(\varepsilon-1)^2}{3}\sqrt{4\sigma_a^2+\sigma_b^2},\qquad
\sigma_{n_z}=\frac23\sqrt{\sigma_a^2+\sigma_b^2}.$$

The factor $(\varepsilon-1)^2$ means that, for given errors in $a$ and $b$, a larger permittivity is determined less sharply.

For the surroundings, differentiate the logarithm:

$$\frac{d\varepsilon'}{\varepsilon'}=\alpha\,dn_z-\beta\,dq,\qquad \alpha=\frac1{n_z(1-n_z)},\quad \beta=\frac1{q(1-q)}.$$

Both $n_z$ and $q$ depend on $a$ and $b$, so return to the independent readings before squaring:

$$\frac{d\varepsilon'}{\varepsilon'}=\frac{2(\beta-\alpha)}3\,da+\frac{2\alpha+\beta}3\,db-\beta\,dc,$$

$$\frac{\sigma_{\varepsilon'}}{\varepsilon'}=\sqrt{\frac{4(\beta-\alpha)^2}{9}\sigma_a^2+\frac{(2\alpha+\beta)^2}{9}\sigma_b^2+\beta^2\sigma_c^2}.$$

**Watch the correlation.** The covariance of $n_z$ and $q$ is $(4\sigma_a^2-2\sigma_b^2)/9$, which is negative here. Treating $n_z$ and $q$ as independent would give $\sigma_{\varepsilon'}=$ 0.120 instead of 0.141, an error bar that is too small.

## Result

| Quantity | Value | Standard error |
|---|---|---|
| $\varepsilon$ of the grain | 6.99 | 0.07 |
| $n_z$ | 0.802 | 0.004 |
| $\varepsilon'$ of the surroundings | 4.10 | 0.14 |

The normal variance in vacuum contributes 84 % of the variance of $\varepsilon'$. Halving the error of that one reading would reduce $\sigma_{\varepsilon'}$ to 0.09; halving the error of the run 2 reading instead would leave it at 0.13. For a better value of $\varepsilon'$, extend the vacuum run first.